# Silicon Sensor Efficiency at Oblique X-Ray Incidence: test program

```python
"""
Result under test: a silicon sensor of thickness t detects the fraction
    eta(theta) = 1 - exp(-mu t / cos(theta))
of the photons that strike it at angle theta from its normal, and for
t = 320 um and 17.4 keV photons eta(45 deg)/eta(0) is nearly 1.30.
mu: photoabsorption coefficient; x = mu t; R: ratio of the two efficiencies.
Entrance-window losses are ignored in the main result.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ndtr, ndtri
from pyscf import gto, scf

# Inputs (mu, pixel, bias, layer and fluorescence energy are rough values)
thickness_um = 320.0
energy_kev = 17.4
mu_cm = 15.0
angle = np.pi / 4
pixel_um = 172.0
bias_v = 150.0
temperature_k = 300.0
layer_um = 3.0
fluorescence_kev = 1.7
threshold_kev = energy_kev / 2
t_cm = thickness_um * 1e-4


def efficiency(mu, theta):
    return -np.expm1(-mu * t_cm / np.cos(theta))


def ratio(mu):
    return efficiency(mu, angle) / efficiency(mu, 0.0)


def walked_efficiency(mu, theta, steps_per_thickness=40000):
    """Move the beam in small steps; remove mu*step of it while inside."""
    step = t_cm / steps_per_thickness
    direction = np.array([np.sin(theta), np.cos(theta)])
    path = (np.arange(2 * steps_per_thickness) + 0.5) * step
    depth = path * direction[1]
    loss = np.where(depth < t_cm, mu * step, 0.0)
    return 1.0 - np.prod(1.0 - loss)


def walked_ratio(mu):
    return walked_efficiency(mu, angle) / walked_efficiency(mu, 0.0)


# Efficiency and ratio against the step-by-step walk
eta_0, eta_45, gain = efficiency(mu_cm, 0), efficiency(mu_cm, angle), ratio(mu_cm)
for theta in (0.0, 0.4, angle):
    assert abs(walked_efficiency(mu_cm, theta) - efficiency(mu_cm, theta)) < 1e-4
assert abs(walked_ratio(mu_cm) - gain) < 2e-4
assert 1.28 < walked_ratio(mu_cm) < 1.30
assert 1.28 < ratio(15.5) < ratio(14.5) < 1.30

# Thin and thick limits, steady fall, and logarithmic sensitivity
assert abs(walked_ratio(0.01) - np.sqrt(2)) < 1e-3
assert abs(walked_ratio(400.0) - 1.0) < 1e-4
walked_series = [walked_ratio(m) for m in (1, 5, 10, 15, 25, 50, 100)]
assert np.all(np.diff(walked_series) < 0)


def g(y):
    return y / np.expm1(y)


x = mu_cm * t_cm
slope = g(x / np.cos(angle)) - g(x)
walked_slope = np.log(walked_ratio(1.05 * mu_cm) / walked_ratio(0.95 * mu_cm))
walked_slope /= np.log(1.05 / 0.95)
assert abs(walked_slope - slope) < 1e-3
mu_for_30 = brentq(lambda m: ratio(m) - 1.30, 1, 100)
mu_for_25 = brentq(lambda m: ratio(m) - 1.25, 1, 100)

# K-shell photoabsorption from the dipole golden rule, atomic units
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_cm = const.physical_constants["Bohr radius"][0] * 100
lattice_cm = const.physical_constants["lattice parameter of silicon"][0] * 100
atoms_cm3 = 8 / lattice_cm**3
alpha = const.fine_structure
omega = energy_kev * 1000 / hartree_ev
charge = 13.7
k = np.sqrt(2 * omega - charge**2)
nodes, weights = np.polynomial.legendre.leggauss(180)
r_max = 30 / charge
r = 0.5 * r_max * (nodes + 1)
w = 0.5 * r_max * weights
bound = 2 * charge**1.5 * r * np.exp(-charge * r)
coulomb = np.array([float(mp.re(mp.coulombf(1, -charge / k, k * q))) for q in r])
continuum = np.sqrt(2 / (np.pi * k)) * coulomb
dipole = np.sum(w * bound * r * continuum)
sigma_k = 2 * 4 * np.pi**2 * alpha * omega / 3 * dipole**2 * bohr_cm**2
nu = charge / k
closed_form = (2 * 2**9 * np.pi**2 / 3 * alpha * bohr_cm**2 / charge**2
               * (charge**2 / (2 * omega))**4
               * np.exp(-4 * nu * np.arctan(1 / nu)) / (1 - np.exp(-2 * np.pi * nu)))
assert abs(sigma_k / closed_form - 1) < 1e-5
mu_k = atoms_cm3 * sigma_k
assert 0.8 < mu_k / mu_cm < 1.0

# Compton scattering by 14 free electrons per atom
r_e_cm = const.physical_constants["classical electron radius"][0] * 100
rest_kev = const.m_e * const.c**2 / const.e / 1000
eps = energy_kev / rest_kev
cosine, wc = np.polynomial.legendre.leggauss(80)
p = 1 / (1 + eps * (1 - cosine))
kn = np.pi * r_e_cm**2 * np.sum(wc * p**2 * (p + 1 / p - 1 + cosine**2))
thomson = 8 * np.pi / 3 * r_e_cm**2
assert abs(kn / (thomson * (1 - 2 * eps)) - 1) < 0.01
mu_compton = 14 * atoms_cm3 * kn
recoil_kev = energy_kev * (1 - p.min())
recoil_max_kev = energy_kev * 2 * eps / (1 + 2 * eps)
assert recoil_kev <= recoil_max_kev < threshold_kev

# Elastic scattering by a free silicon atom, Hartree-Fock density
mol = gto.M(atom="Si 0 0 0", basis="cc-pvtz", spin=2, verbose=0)
mf = scf.ROHF(mol)
mf.kernel()
assert mf.converged
dm = np.asarray(mf.make_rdm1())
dm = dm.sum(axis=0) if dm.ndim == 3 else dm
log_r = np.linspace(np.log(1e-5), np.log(30.0), 2500)
radius = np.exp(log_r)
density = np.zeros_like(radius)
for axis in np.eye(3):
    ao = mol.eval_gto("GTOval_sph", radius[:, None] * axis)
    density += np.einsum("pi,ij,pj->p", ao, dm, ao) / 3
shell = 4 * np.pi * radius**3 * density * (log_r[1] - log_r[0])
assert abs(shell.sum() - 14) < 0.01
transfer = 2 * omega * alpha * np.sqrt((1 - cosine) / 2)
form = np.array([np.sum(shell * np.sinc(q * radius / np.pi)) for q in transfer])
sigma_el = np.pi * r_e_cm**2 * np.sum(wc * (1 + cosine**2) * form**2)
mu_elastic = atoms_cm3 * sigma_el
mu_all = mu_cm + mu_compton + mu_elastic
photo_share = mu_cm / mu_all
eta_0_scatter = photo_share * efficiency(mu_all, 0)
eta_45_scatter = photo_share * efficiency(mu_all, angle)
gain_scatter = eta_45_scatter / eta_0_scatter
assert 1.26 < gain_scatter < gain


# Insensitive layers at both faces
def layered_efficiency(theta):
    per_um = mu_cm * 1e-4 / np.cos(theta)
    return (np.exp(-per_um * layer_um)
            - np.exp(-per_um * (thickness_um - layer_um)))


gain_layers = layered_efficiency(angle) / layered_efficiency(0)
assert abs(gain_layers / gain - 1) < 0.01

# Pixel-corner loss: no pixel receives half of a Gaussian charge cloud
cloud_um = thickness_um * np.sqrt(2 * const.k * temperature_k / (const.e * bias_v))
cell = 7 / 2000
part = ndtr((np.arange(2000) + 0.5) * cell)
area_count = 4 * cell**2 * np.count_nonzero(np.outer(part, part) < 0.5)
area_quad = 4 * quad(lambda u: ndtri(0.5 / ndtr(u)), 1e-10, 7, limit=200)[0]
assert abs(area_count / area_quad - 1) < 0.02
corner_loss = area_quad * cloud_um**2 / pixel_um**2
assert corner_loss < 0.02
remaining_kev = energy_kev - fluorescence_kev
assert remaining_kev > threshold_kev
parallax_um = thickness_um * np.tan(angle)

print(f"photon energy: {energy_kev:.1f} keV")
print(f"sensor thickness: {thickness_um:.0f} um")
print(f"rough photoabsorption coefficient: {mu_cm:.0f} cm^-1")
print(f"attenuation length 1/mu: {1e4 / mu_cm:.0f} um")
print(f"path at 45 deg: {thickness_um / np.cos(angle):.1f} um")
print(f"x = mu t at normal incidence: {x:.4f}")
print(f"mu t / cos(theta) at 45 deg: {x / np.cos(angle):.4f}")
print(f"efficiency at normal incidence: {eta_0:.4f}")
print(f"efficiency at 45 deg: {eta_45:.4f}")
print(f"efficiency ratio R: {gain:.4f}")
print(f"gain at 45 deg: {100 * (gain - 1):.1f} percent")
print(f"ratio from step-by-step walk: {walked_ratio(mu_cm):.4f}")
print(f"thin-sensor limit of R: {1 / np.cos(angle):.4f}")
print(f"counts per sensor area, equal flux, ratio: {gain * np.cos(angle):.4f}")
print(f"sensitivity d ln R / d ln mu: {slope:.4f}")
print(f"R for mu = 14.5 cm^-1: {ratio(14.5):.4f}")
print(f"R for mu = 15.5 cm^-1: {ratio(15.5):.4f}")
print(f"mu for a 30 percent gain: {mu_for_30:.2f} cm^-1")
print(f"mu for a 25 percent gain: {mu_for_25:.2f} cm^-1")
print(f"silicon atom density: {atoms_cm3:.3e} cm^-3")
print(f"effective K-shell charge: {charge:.1f}")
print(f"model K-shell cross-section: {sigma_k * 1e24:.1f} barn per atom")
print(f"model K-shell mu: {mu_k:.2f} cm^-1")
print(f"R with model K-shell mu alone: {ratio(mu_k):.4f}")
print(f"Compton coefficient, free electrons: {mu_compton:.3f} cm^-1")
print(f"elastic coefficient, free atoms: {mu_elastic:.3f} cm^-1")
print(f"normal efficiency, scattered lost: {eta_0_scatter:.4f}")
print(f"45 deg efficiency, scattered lost: {eta_45_scatter:.4f}")
print(f"R if all scattered photons are lost: {gain_scatter:.4f}")
print(f"largest Compton recoil energy: {recoil_max_kev:.2f} keV")
print(f"counting threshold: {threshold_kev:.1f} keV")
print(f"insensitive layer at each face: {layer_um:.0f} um")
print(f"R with insensitive layers: {gain_layers:.4f}")
print(f"rough fluorescence energy: {fluorescence_kev:.1f} keV")
print(f"pulse energy after fluorescence escape: {remaining_kev:.1f} keV")
print(f"bias: {bias_v:.0f} V")
print(f"temperature: {temperature_k:.0f} K")
print(f"charge-cloud width, full drift: {cloud_um:.2f} um")
print(f"pixel pitch: {pixel_um:.0f} um")
print(f"corner loss, full drift: {100 * corner_loss:.2f} percent")
print(f"largest parallax shift at 45 deg: {parallax_um:.0f} um")
print(f"parallax shift in pixels: {parallax_um / pixel_um:.2f}")
print("all assertions hold")
```

It prints:

```
photon energy: 17.4 keV
sensor thickness: 320 um
rough photoabsorption coefficient: 15 cm^-1
attenuation length 1/mu: 667 um
path at 45 deg: 452.5 um
x = mu t at normal incidence: 0.4800
mu t / cos(theta) at 45 deg: 0.6788
efficiency at normal incidence: 0.3812
efficiency at 45 deg: 0.4928
efficiency ratio R: 1.2927
gain at 45 deg: 29.3 percent
ratio from step-by-step walk: 1.2927
thin-sensor limit of R: 1.4142
counts per sensor area, equal flux, ratio: 0.9141
sensitivity d ln R / d ln mu: -0.0804
R for mu = 14.5 cm^-1: 1.2962
R for mu = 15.5 cm^-1: 1.2892
mu for a 30 percent gain: 13.95 cm^-1
mu for a 25 percent gain: 21.59 cm^-1
silicon atom density: 4.994e+22 cm^-3
effective K-shell charge: 13.7
model K-shell cross-section: 260.4 barn per atom
model K-shell mu: 13.01 cm^-1
R with model K-shell mu alone: 1.3068
Compton coefficient, free electrons: 0.436 cm^-1
elastic coefficient, free atoms: 0.670 cm^-1
normal efficiency, scattered lost: 0.3751
45 deg efficiency, scattered lost: 0.4820
R if all scattered photons are lost: 1.2851
largest Compton recoil energy: 1.11 keV
counting threshold: 8.7 keV
insensitive layer at each face: 3 um
R with insensitive layers: 1.2922
rough fluorescence energy: 1.7 keV
pulse energy after fluorescence escape: 15.7 keV
bias: 150 V
temperature: 300 K
charge-cloud width, full drift: 5.94 um
pixel pitch: 172 um
corner loss, full drift: 0.41 percent
largest parallax shift at 45 deg: 320 um
parallax shift in pixels: 1.86
all assertions hold
```
